# Gap and Hartree Screening in Biased Bilayer Graphene

## Problem

Two graphene sheets in AB stacking lie between two gates. The gates produce a displacement field $D$ pointing from layer 2 to layer 1 and leave the bilayer neutral. Near one valley, in the basis $(A_1,B_1,A_2,B_2)$, the minimal Hamiltonian is

$$H=\begin{pmatrix}U/2&v\pi^\dagger&0&0\\ v\pi&U/2&\gamma_1&0\\0&\gamma_1&-U/2&v\pi^\dagger\\0&0&v\pi&-U/2\end{pmatrix},\qquad |v\pi|=p\equiv\hbar vk .$$

Here $p$ is an energy, $\gamma_1$ couples the two atoms that lie above each other, and $U>0$ is the electron energy on layer 1 minus that on layer 2. The other valley has the same energies and layer weights.

1. Find the four bands, the wave number at which the gap is smallest, and the gap.
2. The field moves electrons from layer 1 to layer 2, and these oppose the field. Treat the layers as charged sheets a distance $d$ apart, with background constant $\varepsilon_r$ between them, and find the equation that fixes $U$ at zero temperature in the Hartree approximation.
3. Evaluate $U$ and the gap for $D/\varepsilon_0=10$ MV/cm, $v=10^6$ m/s, $\gamma_1=0.38$ eV, $d=0.335$ nm and $\varepsilon_r=2$.

## Electrostatics

Let $n_1,n_2$ be the excess electron densities of the layers and $\Delta n=n_2-n_1$. Neutrality gives $n_2=-n_1=\Delta n/2$, so layer 1 carries charge density $+e\Delta n/2$ and layer 2 carries $-e\Delta n/2$. Between them these charges make a field $e\Delta n/(2\varepsilon_0\varepsilon_r)$ pointing from 1 to 2, against the applied one. The net field from 2 to 1 is therefore

$$\mathcal E=\frac{D-e\Delta n/2}{\varepsilon_0\varepsilon_r}.$$

The potential is higher at the start of the field, $\phi_2-\phi_1=\mathcal E d$, and an electron has energy $-e\phi$. Hence $U=e(\phi_2-\phi_1)=e\mathcal E d$, or

$$U+C\,\Delta n(U)=U_{\rm ext},\qquad C=\frac{e^2d}{2\varepsilon_0\varepsilon_r},\qquad U_{\rm ext}=\frac{eDd}{\varepsilon_0\varepsilon_r}. \tag{1}$$

The factor $1/2$ in $C$ arises because each layer holds half of the difference $\Delta n$. What remains is the response $\Delta n(U)$ of the electrons.

## First estimate by scaling

Take $U,p\ll\gamma_1$. The low-energy states live on $A_1$ and $B_2$. At energies small compared with $\gamma_1$, the $B_1$ row of the eigenvalue equation gives $\psi_{A_2}\approx-(v\pi/\gamma_1)\psi_{A_1}$. Inserted in the $B_2$ row, this is an effective hopping of size $p^2/\gamma_1$ between $A_1$ and $B_2$. With on-site energies $\pm U/2$ the energies are $\pm\sqrt{U^2/4+p^4/\gamma_1^2}$.

**Shape of the band edge.** Two small corrections act on the conduction state, which at $k=0$ sits on $A_1$ with energy $U/2$.

- Level repulsion raises it by $p^4/(\gamma_1^2U)$, the expansion of the square root.
- Its admixture of $A_2$, with weight $p^2/\gamma_1^2$, lies on the other layer, where the energy is lower by $U$. This lowers it by $Up^2/\gamma_1^2$.

The sum $-Up^2/\gamma_1^2+p^4/(\gamma_1^2U)$ is smallest at $p^2=U^2/2$, where it equals $-U^3/(4\gamma_1^2)$. The band edge is thus a ring of radius $p\approx U/\sqrt2$, and the gap is about $U-U^3/(2\gamma_1^2)$.

**Layer charge.** In the two-band picture the filled state has weight on layer 2 minus weight on layer 1 equal to $(U/2)/\sqrt{U^2/4+p^4/\gamma_1^2}$. With two spins and two valleys, and $x=p^2$, the sum over states is

$$4\int\frac{d^2k}{(2\pi)^2}=\frac{1}{\pi\hbar^2v^2}\int dx .$$

At large $x$ the integrand falls as $1/x$, so the integral grows logarithmically until the two-band picture fails at $p\sim\gamma_1$. Cutting it at $x=\gamma_1^2$,

$$\Delta n\approx\frac{\gamma_1U}{2\pi\hbar^2v^2}\,\mathrm{arsinh}\frac{2\gamma_1}{U}\approx\frac{\gamma_1U}{2\pi\hbar^2v^2}\ln\frac{4\gamma_1}{U}. \tag{2}$$

The prefactor of the logarithm is reliable. The 4 inside it depends on the chosen cutoff and is so far a guess.

**Numbers.** With $e^2/\varepsilon_0=18.095$ eV nm and $\hbar v=0.6582$ eV nm,

$$C=\frac{18.095\times0.335}{2\times2}=1.5155\ \text{eV nm}^2,\qquad \lambda\equiv\frac{C\gamma_1}{2\pi\hbar^2v^2}=0.2116 .$$

Since 10 MV/cm is 1 V/nm, $U_{\rm ext}=335/2=167.5$ meV. Equation (1) becomes $U[1+\lambda\ln(4\gamma_1/U)]=U_{\rm ext}$, whose solution is $U\approx107$ meV. Then $p\approx107/\sqrt2\approx76$ meV, and the gap is about 103 meV.

## Exact solution: bands

The nonzero off-diagonal elements form an open chain $A_1$–$B_1$–$A_2$–$B_2$. Redefining the phases of the basis states makes its couplings $p,\gamma_1,p$, all real. With $a=E-U/2$ and $b=E+U/2$, the determinant of this tridiagonal matrix is

$$\det(E-H)=(a^2-p^2)(b^2-p^2)-\gamma_1^2ab .$$

Use $ab=E^2-U^2/4$ and $a^2+b^2=2E^2+U^2/2$, and collect powers of $E$:

$$E^4-E^2\Big(\gamma_1^2+\frac{U^2}{2}+2x\Big)+R^2=0,\qquad R^2=\Big(x-\frac{U^2}{4}\Big)^2+\frac{\gamma_1^2U^2}{4}. \tag{3}$$

In the quarter-discriminant, $(x+U^2/4)^2-(x-U^2/4)^2=xU^2$, and the terms $\gamma_1^2U^2/4$ cancel. Therefore

$$E_\pm^2=\frac{\gamma_1^2}{2}+\frac{U^2}{4}+x\pm\sqrt{\frac{\gamma_1^4}{4}+x(\gamma_1^2+U^2)} . \tag{4}$$

The bands are $\pm E_+$ and $\pm E_-$. At $x=0$, $E_-=U/2$.

Write $M^2=\gamma_1^2+U^2$. Setting the derivative of $E_-^2$ with respect to $x$ to zero gives

$$1-\frac{M^2}{2\sqrt{\gamma_1^4/4+xM^2}}=0\quad\Rightarrow\quad\sqrt{\gamma_1^4/4+xM^2}=\frac{M^2}{2}.$$

Squaring, $x_0=(M^4-\gamma_1^4)/(4M^2)$. Since $M^4-\gamma_1^4=U^2(U^2+2\gamma_1^2)$,

$$p_0=\hbar vk_0=\frac U2\sqrt{\frac{U^2+2\gamma_1^2}{U^2+\gamma_1^2}} . \tag{5}$$

Minus a square root is convex in $x$, so this is the single minimum of $E_-^2$. There

$$E_-^2=\frac{\gamma_1^2}{2}+\frac{U^2}{4}+x_0-\frac{\gamma_1^2+U^2}{2}=x_0-\frac{U^2}{4}=\frac{U^2}{4}\,\frac{U^2+2\gamma_1^2-M^2}{M^2}=\frac{U^2\gamma_1^2}{4M^2}.$$

The valence band is the mirror image, so the gap is twice this energy:

$$E_g=\frac{U\gamma_1}{\sqrt{U^2+\gamma_1^2}} . \tag{6}$$

For $U\ll\gamma_1$, $p_0\to U/\sqrt2$ and $E_g\to U-U^3/(2\gamma_1^2)$, as estimated. For $U\gg\gamma_1$, $p_0\to U/2$, where the cones of two separate layers cross, and the gap saturates at $\gamma_1$, the splitting of that crossing.

## Exact solution: layer charge

**From weights to energies.** The derivative $\partial H/\partial U$ is $+1/2$ on layer 1 and $-1/2$ on layer 2. By the Hellmann–Feynman theorem, the weight on layer 2 minus that on layer 1, summed over the filled bands, is $-2$ times the $U$-derivative of their energy. That energy is $-S$, with $S=E_++E_-$. Hence

$$\Delta n=\frac{2}{\pi\hbar^2v^2}\int_0^\infty dx\,\frac{\partial S}{\partial U}. \tag{7}$$

**Uniqueness.** The sum of the two lowest eigenvalues is the minimum, over two-dimensional subspaces, of the trace of $H$. Each trace is linear in $U$, and a minimum of linear functions is concave. So $-S$ is concave, $\partial S/\partial U$ does not decrease, and neither does $\Delta n$. The left side of (1) then rises strictly from zero, exceeds $U_{\rm ext}$ at $U=U_{\rm ext}$, and has one root in between.

**The integral.** Equation (3) gives $E_+E_-=R$ and $E_+^2+E_-^2=\gamma_1^2+U^2/2+2x$. Define $y=x-U^2/4$, $c=\gamma_1U/2$ and $w=y+R$. Then

$$S^2=\gamma_1^2+\frac{U^2}{2}+2x+2R=M^2+2w .$$

From $(w-y)^2=R^2=y^2+c^2$ follows $y=(w-c^2/w)/2$, so at fixed $U$, $dx=\frac12(1+c^2/w^2)\,dw$. We need two integrals, with $dS/dw=1/S$:

$$\int S\,dw=\frac{S^3}{3},\qquad \int\frac{S}{w^2}dw=-\frac Sw+\int\frac{dw}{wS}=-\frac Sw+\frac1M\ln\frac{S-M}{S+M}.$$

The last step uses $dw=S\,dS$ and $w=(S^2-M^2)/2$. Up to a cutoff $X$,

$$\int_0^XS\,dx=\frac12\left[\frac{S^3}{3}-\frac{c^2S}{w}+\frac{c^2}{M}\ln\frac{S-M}{S+M}\right]_{x=0}^{x=X}.$$

At the upper end $w=2X-U^2/2+O(1/X)$, so $S^2=4X+\gamma_1^2+O(1/X)$. The $U^2$ terms have cancelled, and every remaining $U$-dependent contribution vanishes as $X^{-1/2}$. The lower end alone matters.

At $x=0$ let $\epsilon=\sqrt{\gamma_1^2+U^2/4}$. Then $S_0=\epsilon+U/2$, $R=U\epsilon/2$ and $w_0=(U/2)(\epsilon-U/2)$. Because $(\epsilon-U/2)(\epsilon+U/2)=\gamma_1^2$, we have $\epsilon-U/2=\gamma_1^2/S_0$ and $c^2/w_0=US_0/2$. The $U$-dependent part of the integral is

$$F=-\frac{S_0^3}{6}+\frac{US_0^2}{4}+\frac{\gamma_1^2U^2}{8M}L,\qquad L=\ln\frac{S_0+M}{S_0-M}.$$

**The derivative.** First, $S_0'=\frac12+U/(4\epsilon)=S_0/(2\epsilon)$. With $S_0-U=\epsilon-U/2=\gamma_1^2/S_0$, the first two terms of $F$ give

$$\frac{S_0S_0'(U-S_0)}{2}+\frac{S_0^2}{4}=-\frac{\gamma_1^2S_0}{4\epsilon}+\frac{S_0^2}{4}=\frac{US_0^2}{8\epsilon},$$

where the last step inserts $\gamma_1^2=S_0(\epsilon-U/2)$. Next, $M'=U/M$ and $S_0^2-M^2=2w_0=U\gamma_1^2/S_0$, so

$$\frac{\gamma_1^2U^2}{8M}L'=\frac{\gamma_1^2U^2}{8M}\,\frac{2(M'S_0-MS_0')}{S_0^2-M^2}=\frac{U^2S_0^2}{4M^2}-\frac{US_0^2}{8\epsilon}.$$

The terms with $\epsilon$ cancel. The derivative of the prefactor of $L$ is $\frac{\gamma_1^2}{8}(2U/M-U^3/M^3)=\gamma_1^2U(U^2+2\gamma_1^2)/(8M^3)$. Therefore

$$\Delta n=\frac{2}{\pi\hbar^2v^2}\left[\frac{U^2S_0^2}{4M^2}+\frac{\gamma_1^2U(U^2+2\gamma_1^2)}{8M^3}L\right]. \tag{8}$$

Equations (1) and (8) determine $U$. As a test, $\Delta n$ was also found by integrating the layer weights of numerical eigenvectors at $U=0.01$, 0.05, 0.1, 0.3 and 1 eV. The largest relative difference from (8) was $2\times10^{-6}$.

**Two limits.** For small $U$, write $S_0-M=U\gamma_1^2/[S_0(S_0+M)]$. With $S_0\approx\gamma_1+U/2$ and $M\approx\gamma_1$, this gives $L\approx\ln(4\gamma_1/U)+U/\gamma_1$. The first term in (8) adds $U^2/4$ to the bracket, so

$$\Delta n\approx\frac{\gamma_1U}{2\pi\hbar^2v^2}\left[\ln\frac{4\gamma_1}{U}+\frac{2U}{\gamma_1}\right]. \tag{9}$$

For $\gamma_1\to0$ at fixed $U$, $S_0$ and $M$ tend to $U$ and $\gamma_1^2L\to0$, leaving $\Delta n=U^2/(2\pi\hbar^2v^2)$. This is the result for two uncoupled sheets with Dirac points at $\pm U/2$: each has $k_F=U/(2\hbar v)$ and carrier density $k_F^2/\pi$, with opposite signs.

## Solving for the example

Start from $U=U_{\rm ext}$ and repeat $U\to U_{\rm ext}-C\Delta n(U)$. The values are 167.5, 65.8, 119.8, 90.5, 106.0, 97.8, 102.2 meV, and so on. Near the root each step multiplies the error by $-C\,d\Delta n/dU=-0.53$, which explains the alternation and the convergence. If that slope exceeded 1 in size, plain iteration would not settle, and a bracketing root finder should be used.

The root is $U=100.6$ meV. To verify it, (8) has $M=0.3931$ eV, $S_0=0.4336$ eV and $L=3.016$. The bracket is $0.00308+0.02695=0.03003$ eV², and

$$\Delta n=\frac{2\times0.03003}{\pi\times0.6582^2}=0.0441\ \text{nm}^{-2}=4.41\times10^{12}\ \text{cm}^{-2}.$$

Then $C\Delta n=66.9$ meV, and $167.5-66.9=100.6$ meV. Screening leaves 60% of the applied bias. The gap is

$$E_g=\frac{100.6\times0.38}{0.3931}\approx97\ \text{meV},$$

against 153 meV if $U_{\rm ext}$ had been used unscreened. The ring lies at $p_0=70$ meV, or $k_0=0.106$ nm$^{-1}$, and is $(U-E_g)/2=1.7$ meV below the centre of the hat.

## Comparison of estimate and solution

The estimate gave $U=107$ meV, 7% above the solution of the full model. Equation (9) shows that the 4 guessed in the logarithm is the correct constant at leading order; the error comes from the next term. At $U=100.6$ meV the logarithm is 2.715 and $2U/\gamma_1$ is 0.529, together 3.24, while the full value of $C\Delta n/(\lambda U)$ is 3.14. The estimate had too little screening charge, hence too large a $U$. The charge is not confined to the band edge: 9% of $\Delta n$ comes from inside the ring, and 31% from $p>\gamma_1$, where a two-band model has no validity.

The logarithm also governs the field dependence. At fixed $\varepsilon_r=2$:

| $D/\varepsilon_0$ (MV/cm) | $U/U_{\rm ext}$ | gap (meV) |
|---|---|---|
| 1 | 0.47 | 7.9 |
| 3 | 0.53 | 26.6 |
| 10 | 0.60 | 97 |
| 20 | 0.63 | 184 |

Over this range, weaker fields are screened relatively more strongly. The trend reverses near 30 MV/cm, where $U\approx0.8\gamma_1$ and $U/U_{\rm ext}$ peaks at 0.63. Beyond that the ratio falls, because $\Delta n$ grows as $U^2$ once $U\gg\gamma_1$. As $D\to0$ this model gives $U/U_{\rm ext}\to0$, though only logarithmically. That limit requires zero temperature, strict neutrality and the minimal Hamiltonian. In the two-band integral, thermal occupation multiplies the integrand by $\tanh(E/2k_BT)$, which cuts off the logarithm at $E\sim k_BT$. A direct skew hopping between $A_1$ and $B_2$ also cuts it off, at energies of order 1 meV: with 0.12 times the in-layer hopping, the two-band ratio levels off near 0.4 even at zero temperature.

## The model beside a real device

The values of $v$, $\gamma_1$ and $d$ are rough typical ones for graphene bilayers, and gaps of order 0.1 eV are reached in dual-gated devices. The least certain input is $\varepsilon_r$, which stands for the polarisation of everything outside the four bands. At the same $D$, $\varepsilon_r=1$ gives a gap of 139 meV and $\varepsilon_r=3$ gives 75 meV, so the 97 meV is a result for a chosen $\varepsilon_r$, not a prediction to two figures.

The other simplifications were sized separately, with $D$ and $\varepsilon_r=2$ held fixed:

- **Dirac cone.** Replacing it by the full honeycomb lattice changes $U$ by less than 0.1 meV.
- **Omitted hoppings.** Adding skew interlayer hoppings of 0.12 and 0.045 times the in-layer hopping, and a 20 meV shift of the dimer sites (rough values), lowers $U$ to 96 meV and the gap to 87 meV. These values take the 0.12 hopping ($A_1$–$B_2$) with the sign opposite to $\gamma_1$ and the 0.045 hopping with the sign of $\gamma_1$, the in-layer hopping being negative. The conduction edge then varies by 1.2 meV with direction. This is as large as the hat itself, whose depth below $k=0$ now runs from almost zero to 1.2 meV. The conduction ring breaks up into three pockets per valley, so the circular ring and its 1.7 meV depth belong to the minimal model only. The valence band is no longer the mirror image: its edge lies 0.9 to 8 meV above its $k=0$ value depending on direction, and the gap is indirect, about 1 meV below the smallest direct gap. The signs matter. Reversing the $A_1$–$B_2$ hopping gives $U=98$ meV and a gap of 89 meV, and reversing the 0.045 hopping instead deepens the conduction pockets to 5 meV.
- **Temperature.** At 300 K, $U$ rises to 104 meV. Electrons excited across the gap near the band edges move from layer 2 back to layer 1, which weakens the screening. Since $k_BT=26$ meV far exceeds the hat depth, thermal occupation does not resolve the hat.
- **Residual doping.** At zero temperature, $10^{11}$ cm$^{-2}$ extra carriers change $\Delta n$ at given $U$ by at most their own density. The displacement fields on the two sides of the bilayer then differ, and (1) still holds if $D$ denotes their average, which is held fixed here. The left side of (1) has slope at least 1, so $U$ shifts by at most 1.5 meV.
- **Gate insulator.** In hexagonal boron nitride with dielectric constant 3.3 the field is $10/3.3=3.0$ MV/cm, below a rough breakdown field of 8 MV/cm. The reversal of the screening trend near $D/\varepsilon_0=30$ MV/cm would need about 9 MV/cm in this insulator, which is at the level of the breakdown field (reported values spread from about 8 to 12 MV/cm), so it lies at or beyond the edge of what such a device can reach.

Exchange, correlation and disorder are not included or sized. Disorder matters when the gap is inferred from transport, because conduction through localised states inside the gap can make the activation energy smaller than $E_g$. The values for the worked example, the table and most of these estimates are in the numerical output below.

## Table of computed values

```
INPUTS (rough typical values)
velocity v = 1.00e+06 m/s ; hbar v = 0.6582 eV nm
gamma1 = 0.38 eV ; gamma0 from v = 3.090 eV
layer spacing d = 0.335 nm ; lattice a = 0.246 nm
eps_r = 2.0 ; D/eps0 = 10.0 MV/cm
SELF-CONSISTENT RESULT
e^2/eps0 = 18.095 eV nm ; e^2 d/(2 eps0 eps_r) = 1.5155 eV nm^2
unscreened U_ext = 167.50 meV
iterates of U (meV): 167.50 65.76 119.75 90.54 106.03 97.75 102.16
iteration slope C d(n2-n1)/dU = 0.533
screened U = 100.62 meV ; U/U_ext = 0.6007
n2-n1 = 4.413 e12 cm^-2
gap: screened 97.27 meV, unscreened 153.27 meV
ring: p0 = 69.98 meV, k0 = 0.1063 nm^-1
hat depth (U-gap)/2 = 1.676 meV
log coefficient = 0.2116 ; leading-log U = 107.32 meV
share of n2-n1 from p<p0: 0.089 ; from p<gamma1: 0.691
closed form vs eigenvectors, worst relative error = 2.1e-06
DEPENDENCE ON FIELD (eps_r as above)
D/eps0 =  1.0 MV/cm: U =    7.90 meV, U/U_ext = 0.471, gap =    7.89 meV
D/eps0 =  3.0 MV/cm: U =   26.70 meV, U/U_ext = 0.531, gap =   26.63 meV
D/eps0 = 10.0 MV/cm: U =  100.62 meV, U/U_ext = 0.601, gap =   97.27 meV
D/eps0 = 20.0 MV/cm: U =  210.72 meV, U/U_ext = 0.629, gap =  184.28 meV
DEPENDENCE ON eps_r (D as in the example)
eps_r = 1.0: U_ext = 335.00 meV, U = 149.82 meV, gap = 139.38 meV
eps_r = 2.0: U_ext = 167.50 meV, U = 100.62 meV, gap = 97.27 meV
eps_r = 3.0: U_ext = 111.67 meV, U = 75.99 meV, gap = 74.52 meV
NEGLECTED EFFECTS
mesh 240->300 shift of n2-n1: minimal 0.0031 %, skew 0.0247 %
full lattice, minimal hoppings: U = 100.55 meV, gap = 97.20 meV
skew inputs: g3/g0 = 0.12, g4/g0 = 0.045, dimer energy = 20 meV
full lattice with skew terms: U = 95.94 meV, gap = 86.75 meV
conduction-edge variation around ring = 1.24 meV
T = 300 K: kT = 25.85 meV, U = 103.72 meV, gap = 100.06 meV
thermal electron density at 300 K = 0.288 e12 cm^-2
doping 0.1 e12 cm^-2 shifts U by at most 1.52 meV
field in hBN gate (eps 3.3) = 3.03 MV/cm ; rough breakdown 8 MV/cm
```
